# Donor-like and acceptor-like traps: the electrostatic current step on electron capture

## What symmetry and dimensions already fix

Random telegraph noise in a transistor is a current that jumps between two levels as one trap in the gate oxide captures and releases an electron. A donor-like trap is positive when empty and neutral when filled. An acceptor-like trap is neutral when empty and negative when filled. It is tempting to conclude that capture moves the current of an n-channel device in opposite directions for the two types.

Poisson's equation does not contain the words donor and acceptor. A trap enters it only through its charge $Q$. With $e>0$, capture changes this charge by

$$\Delta Q_{\rm donor}=0-(+e)=-e,\qquad \Delta Q_{\rm acceptor}=(-e)-0=-e .$$

Let $t$ be the oxide thickness, $x$ the trap's distance from the Si/SiO$_2$ interface towards the gate, $A=WL$ the gate area, and $C_{\rm ox}=\epsilon_{\rm ox}/t$ the oxide capacitance per area. To first order, the change of gate voltage that undoes the capture must be proportional to $\Delta Q$. The quantity that turns a charge into a voltage is $AC_{\rm ox}$, so

$$\Delta V_T=-\frac{\Delta Q}{AC_{\rm ox}}\,f ,$$

where $f$ is a dimensionless factor set by the geometry. It vanishes at $x=t$, because a charge placed on the gate metal is cancelled there. The minus sign says that a more negative oxide needs a more positive gate. Whatever $f$ is, it is the same for both types, and so is $\Delta Q$. The opposite-step claim therefore fails at first order. What remains is to find $f$, the size of the step, and whether the sign survives when the charge is not small.

## A counter-example: one transistor, two traps

Take a silicon n-channel transistor with $W=L=50$ nm, $t=3$ nm, $x=0.5$ nm, electron density $n=5\times10^{12}$ cm$^{-2}$, mobility $\mu=200$ cm$^2$/Vs, drain voltage 50 mV and temperature 300 K. The gate voltage and the mobility are held fixed during capture. The electrons lie in a thin sheet at $z_c=1.4$ nm below the interface, and the depletion charge in the silicon is fixed. The channel is uniform when the trap is neutral; that state is the reference, and it is shared by the filled donor-like and the empty acceptor-like trap.

### The equivalent gate shift

Let $z$ point into the silicon, with the interface at $z=0$, the gate at $z=-t$ and the trap at $z=-x$. Average Poisson's equation over the gate area, with no field leaving through the sides. The lateral derivatives integrate to zero, and a one-dimensional problem remains. Let $\bar\phi$ be the change of the averaged potential from the reference, $\overline{\delta n}$ the change of the averaged density, and $D=-\epsilon\,d\bar\phi/dz$ the change of the averaged displacement.

Below the electron sheet $D=0$, since the depletion charge does not respond. Crossing a charged plane in the direction of $z$ raises $D$ by its charge per area. The sheet carries $-e\,\overline{\delta n}$ and the trap plane $Q/A$, so working upwards gives

$$D=e\,\overline{\delta n}\ \text{(trap to sheet)},\qquad D=e\,\overline{\delta n}-\frac{Q}{A}\ \text{(gate to trap)} .$$

If the gate voltage is also changed by $\delta V_G$, integrating $d\bar\phi/dz=-D/\epsilon$ from gate to sheet gives

$$\bar\phi=\delta V_G-\frac{t-x}{\epsilon_{\rm ox}}\left(e\,\overline{\delta n}-\frac QA\right)-\left(\frac{x}{\epsilon_{\rm ox}}+\frac{z_c}{\epsilon_{\rm Si}}\right)e\,\overline{\delta n}.$$

Collecting the terms in $\overline{\delta n}$,

$$\bar\phi=V_{\rm eff}-\left(\frac{t}{\epsilon_{\rm ox}}+\frac{z_c}{\epsilon_{\rm Si}}\right)e\,\overline{\delta n},\qquad V_{\rm eff}=\delta V_G+\frac{Q}{AC_{\rm ox}}\left(1-\frac xt\right). \tag{1}$$

The trap charge and the gate voltage enter only through $V_{\rm eff}$. Keeping $V_{\rm eff}$ fixed when $Q$ changes by $-e$ requires the gate shift

$$\boxed{\Delta V_T=\frac{e}{AC_{\rm ox}}\left(1-\frac xt\right)}\tag{2}$$

so $f=1-x/t$. Here $C_{\rm ox}=1.15$ µF/cm$^2$ and $A=2.5\times10^{-11}$ cm$^2$, which give $AC_{\rm ox}=2.88\times10^{-17}$ F. Then $e/(AC_{\rm ox})=5.57$ mV, and the factor $1-0.5/3=0.833$ leaves $\Delta V_T=4.64$ mV. At a depth of 1.5 nm the factor is $1/2$ and the shift is 2.78 mV.

### How many electrons leave

The sheet is treated as one two-dimensional subband with constant density of states $D_2=2m/\pi\hbar^2$ (two spins, two valleys, $m=0.19$ electron masses). Integrating the Fermi function over it gives

$$n(\phi)=D_2kT\ln(1+e^y),\qquad y=y_0+\frac{e\phi}{kT},\tag{3}$$

with $y_0$ set by the reference density. The derivative with respect to the energy $e\phi$ is

$$n'=D_2\frac{e^y}{1+e^y}=D_2\left(1-e^{-n/(D_2kT)}\right),$$

where the last form uses $1+e^y=e^{n/(D_2kT)}$. For small changes $\overline{\delta n}=n'e\bar\phi$. Inserting $\bar\phi=e\,\overline{\delta n}/(e^2n')$ in (1) gives

$$e\,\overline{\delta n}=C_gV_{\rm eff},\qquad \frac1{C_g}=\frac{t}{\epsilon_{\rm ox}}+\frac{z_c}{\epsilon_{\rm Si}}+\frac1{e^2n'} . \tag{4}$$

At fixed gate voltage, capture changes $V_{\rm eff}$ by $-\Delta V_T$. The number of channel electrons $N=An$ therefore changes by

$$\Delta N=-\frac{AC_g}{e}\Delta V_T=-\left(1-\frac xt\right)\frac{C_g}{C_{\rm ox}} . \tag{5}$$

With $C_g/C_{\rm ox}=0.820$ this is $-0.833\times0.820=-0.683$. One electron enters the trap, but the channel loses less than one in response. Total neutrality puts the rest of the positive image charge, $0.317e$, on the gate.

### From electrons to current

At small drain voltage the channel is a sheet of local conductivity $\sigma=e\mu n$. Let $v$ be the potential in the sheet for unit voltage between source and drain. The conductance is the dissipation

$$G=\int\sigma|\nabla v|^2\,dA,\qquad \nabla\cdot(\sigma\nabla v)=0 . \tag{6}$$

It is also the minimum of this integral over all trial functions with the same contact values. To see this, add to $v$ a function $w$ that vanishes at both contacts. The cross term is

$$2\int\sigma\nabla v\cdot\nabla w\,dA=-2\int w\,\nabla\cdot(\sigma\nabla v)\,dA=0,$$

since $w=0$ at the contacts and no current crosses the sides. What is left over, $\int\sigma|\nabla w|^2dA$, is not negative.

Because $v$ makes the integral stationary, a small change $\delta\sigma$ alters $G$ to first order only through the explicit $\sigma$. In the uniform channel $|\nabla v|=1/L$ and $G_0=\sigma_0W/L$, so

$$\frac{\Delta I}{I}=\frac{1}{G_0L^2}\int\delta\sigma\,dA=\frac{1}{A\sigma_0}\int\delta\sigma\,dA=\frac{\Delta N}{An}. \tag{7}$$

A uniform gate change gives $g_m/I=C_g/(en)$ by (4), where $g_m=dI/dV_G$. Hence (7) can also be written $\Delta I/I=-(g_m/I)\Delta V_T$.

The channel holds $An=125$ electrons, so the first-order step is $-0.683/125=-0.547\,\%$. The second route agrees: $1.178\ {\rm V}^{-1}\times4.64\ {\rm mV}=0.547\,\%$.

These formulas were tested against a three-dimensional finite-difference solution of Poisson's equation with a point trap and the density law (3), followed by a resistor network for the current. Trap charges of $\pm0.01e$ were used and the response scaled up to one electron charge. The extracted shifts were 4.640 mV and 2.784 mV at the two depths, equal to (2) in all printed digits.

### The full charge

One whole electron charge is not a small disturbance. Under a trap of charge $+e$ the local density is about 1.6 times the reference value; under $-e$ it is about half. The same numerical model gives these currents:

| trap charge | state | current (µA) |
|---|---|---|
| $+e$ | donor-like, empty | 8.051 |
| $0$ | donor-like, filled; acceptor-like, empty | 8.011 |
| $-e$ | acceptor-like, filled | 7.962 |

Capture moves either trap one row down. The donor-like step is $8.011-8.051=-0.040$ µA and the acceptor-like step is $7.962-8.011=-0.049$ µA. Relative to the neutral-state current these are $-0.50\,\%$ and $-0.61\,\%$. Both are negative, so this transistor contradicts the claim of opposite steps. The neutral trap gives the high level of one trace and the low level of the other: the label shifts the pair of levels, not their order.

## The general statement

**Statement.** Consider an n-channel transistor at fixed gate voltage, small drain voltage and fixed mobility, whose local electron density is an increasing function of the local potential. Let the other charges be fixed, in any arrangement. If a trap in the oxide captures an electron, the electron density rises nowhere in the channel, and the current falls. This holds for donor-like and acceptor-like traps alike.

### Proof, part one: the density

Let $\phi_e$ and $\phi_f$ be the potentials with the trap empty and filled, and $u=\phi_f-\phi_e$. Subtracting the two Poisson equations removes all fixed charges:

$$-\nabla\cdot(\epsilon\nabla u)=-e\,g(\mathbf r)-e\,[n(\phi_f)-n(\phi_e)]\,\delta(z-z_c).$$

Here $g\ge0$ is the trap's charge profile, normalized to one and spread over a tiny volume so that all integrals exist. On the gate $u=0$, and no change of field passes the other boundaries.

Suppose $u$ were positive somewhere. Define $u^+=\max(u,0)$, multiply the equation by $u^+$ and integrate. Integration by parts on the left leaves no boundary term, and $\nabla u\cdot\nabla u^+=|\nabla u^+|^2$, so

$$\int\epsilon|\nabla u^+|^2dV=-e\int g\,u^+dV-e\int[n(\phi_f)-n(\phi_e)]\,u^+dA .$$

The first term on the right is not positive. In the second, wherever $u^+>0$ we have $\phi_f>\phi_e$, hence $n(\phi_f)\ge n(\phi_e)$, and this term is not positive either. The left side is not negative. Both sides must vanish, so $u^+$ is constant, and its zero value on the gate makes it zero everywhere. This contradicts the supposition. Thus $\phi_f\le\phi_e$ everywhere, and the density rises nowhere.

It must also fall somewhere. If the density were unchanged all over the sheet, so would be the potential there, because $n$ is strictly increasing. The difference of (1) between the two states, with $\overline{\delta n}$ unchanged, would however give an averaged potential change of $-\Delta V_T\ne0$.

### Proof, part two: the current

Let $v_e$ be the channel potential of (6) with the trap empty. Use it as a trial function for the filled state:

$$G_f\le\int\sigma_f|\nabla v_e|^2dA\le\int\sigma_e|\nabla v_e|^2dA=G_e .$$

The first inequality is the minimum property and the second is $\sigma_f\le\sigma_e$. The second is strict, because the density in fact falls at every point inside the channel. Suppose it did not at some point $P$ of the sheet. Then $u=0$ at $P$, which is its largest value. Just above and just below the sheet no charge has changed, so $\nabla^2u=0$ there, and $u$ is not constant on either side, since it is negative somewhere on the sheet. A non-constant harmonic function has a nonzero slope at a smooth boundary point where it reaches its maximum (Hopf's lemma), so $u$ would fall away from $P$ on both sides. The change of displacement would then jump at $P$, although the electron charge there is unchanged, which is impossible. Hence $\sigma_f<\sigma_e$ wherever current flows. Nowhere was the initial trap charge specified, which is why the type drops out.

The sign was also tested in channels made uneven by ten further fixed charges, five positive and five negative, at random positions in the trap plane. In six such arrangements at $n=5\times10^{11}$ cm$^{-2}$, the donor-like steps lay between about $-4.6\,\%$ and $-3.2\,\%$, and the acceptor-like steps between about $-5.4\,\%$ and $-4.4\,\%$; the grid makes the last digit uncertain.

## Why the two sizes differ

The equality of the steps belongs to first order. Two inequalities show how it is lost at full charge.

The density law (3) is convex: its slope grows with $\phi$. The average of a convex function is at least its value at the average, which in turn lies on or above the tangent. Thus $\overline{\delta n}\ge n'e\bar\phi$. Inserting (1) and solving for $\overline{\delta n}$ gives

$$e\,\overline{\delta n}\ge C_gV_{\rm eff}$$

for either sign of $Q$. The empty donor-like trap attracts at least the linear number of electrons, and the filled acceptor-like trap expels at most that number. The computed losses on capture are indeed 0.685 for the donor-like and 0.681 for the acceptor-like trap, on either side of 0.683.

The current has a different bias. Using the uniform-field potential as a trial function in (6) gives, for any density change of total $\delta N$,

$$\frac{G}{G_0}\le1+\frac{\delta N}{An}. \tag{8}$$

For the empty donor-like trap this caps the extra current, so the step is at most $0.685/125=0.548\,\%$; the computed value is $0.50\,\%$. For the filled acceptor-like trap it demands a loss of at least $0.681/125=0.545\,\%$; the computed value is $0.61\,\%$. A small well-conducting patch helps less than its extra electrons suggest, and a poorly conducting patch hurts more, because the field becomes weaker inside the first and stronger inside the second.

At $n=5\times10^{11}$ cm$^{-2}$, with the drain voltage taken well below $kT/e=26$ mV and the other parameters unchanged, the effect is plain. The reference channel holds 12.5 electrons and the first-order step is $-4.3\,\%$. The full steps are $-3.6\,\%$ (donor-like) and $-4.8\,\%$ (acceptor-like). Yet the donor-like capture removes more electrons, 0.57 against 0.51. The larger current step goes with the smaller loss of electrons, which the count (7) alone could not produce. The inequalities allow this ordering of the current steps but do not prove it for every device.

## Where opposite signs do occur

So far the mobility was fixed. A charged trap also scatters electrons, while a neutral one has no long-range Coulomb field. Capture switches this scattering on for an acceptor-like trap and off for a donor-like one. This contribution does have opposite signs.

Its size follows from Fermi's golden rule. Let $V(q)$ be the potential energy of one trap, screened by the electrons with the same response $n'$ at every $q$. For traps of unit area density, each final state is weighted by the loss of forward momentum, $1-\cos\theta$:

$$R=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}|V|^2(1-\cos\theta)\,\delta(E-E').$$

With $d^2k'=(m/\hbar^2)\,dE'\,d\theta$, and equal contributions from $\theta$ and $-\theta$, this becomes

$$R=\frac{m}{\pi\hbar^3}\int_0^\pi|V(q)|^2(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2 .$$

One trap has area density $1/A$. If the background relaxation time is a constant $\tau_0=\mu m/e$, then $1/\tau=1/\tau_0+R/A$, and for a small addition $\tau\simeq\tau_0-\tau_0^2R/A$. The relative loss of mobility is

$$s=\frac{\tau_0\langle R\rangle}{A},$$

where the brackets are the thermal average with weight $E(-\partial f/\partial E)$, $f$ being the Fermi function. Adding this estimate to the first-order electrostatic step gives

$$\left(\frac{\Delta I}{I}\right)_{\rm acceptor}=\frac{\Delta N}{An}-s,\qquad \left(\frac{\Delta I}{I}\right)_{\rm donor}=\frac{\Delta N}{An}+s .$$

At $5\times10^{12}$ cm$^{-2}$ the estimate is $s=0.09\,\%$, or 0.17 of the electrostatic step. Electrons screen short wavelengths less well than $n'$ suggests; allowing for this with the Lindhard response raises $s$ to about $0.11\,\%$, or 0.20 of the step. The numbers below keep the simpler screening. The sums are $-0.64\,\%$ for the acceptor-like and $-0.46\,\%$ for the donor-like trap. A donor-like step would turn upwards if $s$ exceeded $|\Delta N|/(An)$. Since $s\propto\mu$ in this estimate, that would take a mobility about five to six times larger at the same density, for a thin sheet and a trap 0.5 nm deep. This factor is sensitive to both assumptions. If the electrons are spread over a profile $z^2e^{-3z/z_c}$ with the same mean depth $z_c$, then $s$ with the Lindhard response rises to about $0.20\,\%$, or 0.35 of the step, and the factor drops to about three; for a trap at the interface the ratio is about 0.6 and the factor below two. The golden rule also does not distinguish an attractive trap from a repulsive one; a partial-wave treatment lowers $s$ by roughly 5 to 15 % at this trap depth. At $10^{13}$ cm$^{-2}$ and the same mobility the ratio for the thin sheet is 0.14. I do not add $s$ to the full-charge steps above, because the bending of current lines around the trap is already part of them and would be partly counted twice.

## The model beside a real transistor

The parameters are rough values for a small silicon transistor with a plain SiO$_2$ gate oxide; logic transistors with gates this short usually have a thinner oxide. The fields of source and drain, which can matter at a gate length of 50 nm, are left out. With a depletion charge of $3\times10^{12}$ elementary charges per cm$^2$ added to the electrons, the oxide field is 3.7 MV/cm, below the rough breakdown scale of 10 MV/cm. The estimated gate tunnelling current, $5\times10^{-17}$ A, is negligible beside a step of $4\times10^{-8}$ A. Real channels are uneven, through random dopants and other charges. In the six uneven examples this moved the steps by between about $-10\,\%$ and $+30\,\%$ of their uniform-channel values; other arrangements or stronger disorder may move them further.

Other omissions matter less for the first-order number. Raising the temperature to 400 K at the same density changes $\Delta N$ from $-0.683$ to $-0.677$. Further subbands can raise $n'$ at the same total density, but not above $n/kT$, because by (3) the slope of each subband is at most its own density divided by $kT$. With $z_c$ unchanged, this upper limit gives $-0.699$. The thin sheet at fixed depth is itself an approximation: a self-consistent Schrödinger–Poisson layer with both valley ladders and the same depletion charge gives $C_g/C_{\rm ox}\approx0.86$ and $\Delta N\approx-0.72$, about 5 % larger in size than $-0.683$. At $5\times10^{12}$ cm$^{-2}$ the density falls by about 6 % from source to drain. At $5\times10^{11}$ cm$^{-2}$ a drain voltage of 50 mV would lower it by about 40 %, so the steps quoted for that density hold only for a much smaller drain voltage. The response of the depletion charge, left out here, is 2 % of the electron response in strong inversion but 12 % at the lower density, where the steps are correspondingly less certain.

The local picture is the weakest part. The thermal electron length $1/k$ is 2.8 nm and the mean free path 4.7 nm, while the trap is only 1.9 nm from the electron sheet. A local density and a local conductivity are then marginal ideas, and the difference between the two full steps should be read as an indication. The first-order electron loss (5) is safer, since it rests on the area-averaged equation, although its factor $C_g/C_{\rm ox}$ keeps the uncertainty of about 5 % noted above.

As long as the scattering part $s$ stays below the electrostatic step, the lower current level means that the trap is filled, whichever type it is, and a downward step on capture does not identify the type. The condition can fail for a donor-like trap close to the interface in a channel of higher mobility, where the step may turn upwards. The size does not do so readily either, because it also depends on the depth $x$, through (2), and on the unevenness of the channel.

## Calculated quantities

```
gate length = width: 50 nm
oxide thickness: 3 nm
trap depth: 0.5 nm
electron sheet below interface: 1.4 nm
relative permittivity SiO2: 3.9
relative permittivity Si: 11.7
temperature: 300 K
mobility: 200 cm2/Vs
drain voltage: 50 mV
electron density, strong inversion: 5e+12 /cm2
electron density, weaker inversion: 5e+11 /cm2
electrons in channel, strong: 125.0
oxide capacitance: 1.15 uF/cm2
Cg/Cox, strong: 0.820
threshold shift, formula: 4.640 mV
threshold shift, small-charge numerics: 4.640 mV
shift at depth 1.5 nm, formula: 2.784 mV
shift at depth 1.5 nm, numerics: 2.784 mV
gm/I, strong: 1.178 1/V
electron number change, first order: -0.683
current step, first order, strong: -0.547 %
strong: current, donor empty (+e): 8.0510 uA
strong: current, neutral trap: 8.0109 uA
strong: current, acceptor filled (-e): 7.9623 uA
strong: donor capture step: -0.501 %
strong: acceptor capture step: -0.607 %
strong: electron number change, donor: -0.685
strong: electron number change, acceptor: -0.681
strong: density under +e trap / mean-free value: 1.67
strong: density under -e trap / mean-free value: 0.449
weaker: current, donor empty (+e): 0.8299 uA
weaker: current, neutral trap: 0.8011 uA
weaker: current, acceptor filled (-e): 0.7624 uA
weaker: donor capture step: -3.593 %
weaker: acceptor capture step: -4.826 %
weaker: electron number change, donor: -0.566
weaker: electron number change, acceptor: -0.507
weaker: density under +e trap / mean-free value: 4.87
weaker: density under -e trap / mean-free value: 0.0895
current step, first order, weaker: -4.301 %
uneven channel, donor steps: -4.61 to -3.23 %
uneven channel, acceptor steps: -5.37 to -4.37 %
scattering part s, strong: 0.0915 %
s / electrostatic step, 5e12 /cm2: 0.167
s / electrostatic step, 1e13 /cm2, same mobility: 0.138
first-order step with scattering, donor: -0.455 %
first-order step with scattering, acceptor: -0.638 %
oxide field: 3.71 MV/cm
gate tunnelling current, WKB estimate: 4.72e-17 A
number change, nondegenerate limit: -0.699
number change at 400 K, same density: -0.677
depletion / electron response, strong: 0.0193
depletion / electron response, weaker: 0.118
density drop source to drain: 5.89 %
thermal electron length 1/k: 2.79 nm
mean free path: 4.73 nm
change of full steps on doubling grid spacing: 0.771 %
```
